**Bending flexoelectricity of a cubic slab: plate, beam and strip**

For a (001) slab of a cubic crystal with point group $m\bar{3}m$, with stress-free faces and at zero electric field, the bulk polarization per curvature is $\mu_{\rm plate}=\mu_{12}-(C_{12}/C_{11})\mu_{11}$ in plate bending and $(1-\nu)\mu_{\rm plate}$ in a narrow beam, with $\nu=C_{12}/(C_{11}+C_{12})$. Here $\mu_{ij}$ are the flexoelectric coefficients and $C_{ij}$ the elastic constants. The program obtains both sets from acoustic phonons of a rocksalt spring lattice and asserts that they agree with closed-form spring sums, and that $\mu_{\rm plate}$ is the same for two mass ratios although $\mu_{11}$ is not. It then bends and relaxes an atomistic slab and asserts that its central polarization, normal relaxation, Poisson ratio and plate modulus agree with the formulas. A two-dimensional elastic solution of a strip's cross-section is compared with the factor $1-\nu g(\theta)$, where $\theta^4=3(1-\nu^2)(\kappa W^2/h)^2$ for curvature $\kappa$, width $W$ and thickness $h$, and $g(\theta)=(2/\theta)(\cosh\theta-\cos\theta)/(\sinh\theta+\sin\theta)$. The output gives 0.0625 e/Å for the plate and 0.0521 e/Å for the beam. For this model, whose charges feel no electric field, it also shows a surface contribution of −0.109 e/Å that persists in thick slabs and reverses the sign of the total.

## Check in Python

```python
"""Bending flexoelectricity of a cubic (m-3m) (001) slab, stress-free faces.

Result under test (bulk polarization per curvature, zero electric field):
  plate (no transverse curvature): mu_plate = mu12 - (C12/C11)*mu11
  narrow beam (free sides):        mu_beam  = (1 - nu)*mu_plate,
                                   nu = C12/(C11 + C12)
  strip of width W, thickness h:   mu_plate*(1 - nu*g(theta)),
       theta^4 = 3*(1 - nu^2)*(curvature*W^2/h)^2
mu11, mu12, mu44: flexoelectric coefficients (polarization per strain
gradient); C11, C12, C44: elastic constants.
Model crystal: rocksalt lattice of central springs, sublattices A (+Z), B (-Z).
The charges only mark the dipole; they exert no forces.
Units: eV, angstrom, elementary charge; masses enter only as ratios.
"""
import itertools
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import e as e_charge, angstrom

d = 2.0                     # nearest-neighbour distance
Z = 2.0                     # charge of sublattice A
k1 = 2.0                    # A-B nearest-neighbour spring
k_diag = (1.5, 0.5)         # A-A and B-B springs along (110)
k_axis = (0.0, 0.5)         # A-A and B-B springs along (200)
omega = 2 * d**3            # volume of one A-B pair

bonds = []                  # (integer vector, spring seen from A, from B)
for vec in itertools.product(range(-2, 3), repeat=3):
    n2 = sum(c * c for c in vec)
    if n2 == 1:
        bonds.append((np.array(vec), (k1, k1)))
    elif n2 == 2:
        bonds.append((np.array(vec), k_diag))
    elif n2 == 4:
        bonds.append((np.array(vec), k_axis))
assert len(bonds) == 24


# ---------- long-wave acoustic phonons ----------
def acoustic(direction, polarization, masses, q):
    """Elastic and flexoelectric coefficient of one acoustic wave."""
    qvec = q * np.array(direction) / np.linalg.norm(direction)
    pol = np.array(polarization) / np.linalg.norm(polarization)
    phi = np.zeros((2, 2))
    for s in (0, 1):
        for vec, ks in bonds:
            t = (s + int(vec.sum())) % 2
            stiff = ks[s] * (vec @ pol)**2 / (vec @ vec)
            phi[s, s] += stiff
            phi[s, t] -= stiff * np.cos(d * (vec @ qvec))
    m = np.array(masses)
    val, modes = np.linalg.eigh(phi / np.sqrt(np.outer(m, m)))
    u = modes[:, 0] / np.sqrt(m)
    mean_u = (m @ u) / m.sum()
    elastic = val[0] * m.sum() / (omega * q**2)
    flexo = -Z * (u[0] - u[1]) / (omega * q**2 * mean_u)
    return np.array([elastic, flexo])


def long_wave(masses):
    """Rows 11, 12, 44; columns elastic constant, flexoelectric coefficient."""
    def limit(direction, pol):
        a = acoustic(direction, pol, masses, 0.01)
        b = acoustic(direction, pol, masses, 0.02)
        return (4 * a - b) / 3
    x11 = limit((1, 0, 0), (1, 0, 0))
    x44 = limit((1, 0, 0), (0, 1, 0))
    x110 = limit((1, 1, 0), (1, 1, 0))
    return np.array([x11, 2 * x110 - x11 - 2 * x44, x44])


def closed_form(masses):
    """The same table from sums over the springs of each sublattice."""
    c = np.array([[(k1 + 2 * k_diag[s] + 4 * k_axis[s]) * d**2,
                   k_diag[s] * d**2, k_diag[s] * d**2] for s in (0, 1)])
    elastic = c.sum(axis=0) / omega
    share = masses[0] / sum(masses)
    flexo = Z / (omega * 2 * k1) * (c[0] - share * omega * elastic)
    return np.column_stack([elastic, flexo])


mass_sets = [(1.0, 4.0), (3.0, 2.0)]
tables = [long_wave(m) for m in mass_sets]
for m, tab in zip(mass_sets, tables):
    assert np.allclose(tab, closed_form(m), atol=1e-6)
C11, C12, C44 = tables[0][:, 0]
mu11, mu12, mu44 = tables[0][:, 1]
plates = [t[1, 1] - t[1, 0] / t[0, 0] * t[0, 1] for t in tables]
mu_plate = plates[0]
nu = C12 / (C11 + C12)
mu_beam = mu12 - nu * (mu11 + mu12)
assert abs(plates[0] - plates[1]) < 1e-6          # masses drop out
assert abs(tables[0][0, 1] - tables[1][0, 1]) > 0.1   # but not from mu11
assert abs(mu_beam - (1 - nu) * mu_plate) < 1e-9


# ---------- explicitly bent atomistic slab ----------
def smooth(x, y, z, kx, ky):
    return np.array([kx * x * z, ky * y * z, -(kx * x * x + ky * y * y) / 2])


def bent_slab(layers, kx, ky):
    """Relax all normal displacements; return them and the column energy."""
    rows, rhs = [], []
    for lay in range(layers):
        z0 = (lay - (layers - 1) / 2) * d
        for s in (0, 1):
            for vec, ks in bonds:
                other = lay + vec[2]
                if not 0 <= other < layers or ks[s] == 0:
                    continue
                t = (s + int(vec.sum())) % 2
                n = vec / np.linalg.norm(vec)
                du = (smooth(vec[0] * d, vec[1] * d, z0 + vec[2] * d, kx, ky)
                      - smooth(0, 0, z0, kx, ky))
                row = np.zeros(2 * layers)
                row[2 * other + t] += n[2]
                row[2 * lay + s] -= n[2]
                scale = np.sqrt(ks[s]) / 2        # each bond is met twice
                rows.append(scale * row)
                rhs.append(-scale * (n @ du))
    rows, rhs = np.array(rows), np.array(rhs)
    f = np.linalg.lstsq(rows, rhs, rcond=None)[0]
    return f.reshape(layers, 2), np.sum((rows @ f - rhs)**2)


sizes = [21, 31, 41, 51]
H11, H12, dipole = [], [], []
for layers in sizes:
    f, e_single = bent_slab(layers, 1.0, 0.0)
    e_double = bent_slab(layers, 1.0, 1.0)[1]
    H11.append(2 * e_single)
    H12.append(e_double - 2 * e_single)
    dipole.append(Z * np.sum(f[:, 0] - f[:, 1]) / (2 * d**2))
mid = sizes[-1] // 2
slab_plate = Z * (f[mid, 0] - f[mid, 1]) / omega
relax = (f[mid + 1, 0] - 2 * f[mid, 0] + f[mid - 1, 0]) / d**2
# third differences in the layer number isolate the bulk (cubic) stiffness
bulk11, bulk12 = np.diff(H11, 3)[0], np.diff(H12, 3)[0]
slab_nu = bulk12 / bulk11
slab_modulus = 12 * bulk11 / 6000 / (2 * d**5)
plate_modulus = C11 - C12**2 / C11
f_beam = bent_slab(sizes[-1], 1.0, -slab_nu)[0]
slab_beam = Z * (f_beam[mid, 0] - f_beam[mid, 1]) / omega
slopes = np.diff(dipole) / (10 * d)
mu_total = slopes[-1]

assert abs(slab_plate - mu_plate) < 1e-5
assert abs(relax + C12 / C11) < 1e-5
assert abs(slab_nu - nu) < 1e-5
assert abs(slab_modulus - plate_modulus) < 1e-4
assert abs(slab_beam - mu_beam) < 1e-5
assert np.ptp(slopes) < 1e-5                      # thickness-independent
assert abs(mu_total - mu_plate) > 1e-3            # surface part survives


# ---------- strip of finite width: elastic cross-section ----------
def legendre_table(degree, x, order):
    return leg.legval(x, leg.legder(np.eye(degree + 1), order)).T


def strip(theta, W=100.0, h=1.0):
    """Mean polarization/curvature and mean transverse/applied curvature.

    Fields v(y,z), w(y,z) minimize the full elastic energy of the section;
    a fibre moved outward by w gains the axial strain curvature*w.
    """
    kappa = theta**2 * h / (W**2 * np.sqrt(3 * (1 - nu**2)))
    yq, wy = leg.leggauss(40)
    zq, wz = leg.leggauss(8)
    Y = [legendre_table(29, yq, k) * (2 / W)**k for k in range(3)]
    T = [legendre_table(5, zq, k) * (2 / h)**k for k in range(3)]
    weight = np.kron(wy, wz) / 4

    def v(i, j):
        return np.kron(Y[i][:, 1::2], T[j])

    def w(i, j):
        return np.kron(Y[i][:, 0::2], T[j])

    zero = np.zeros_like(v(0, 0))
    strain = np.array([np.hstack([zero, kappa * w(0, 0)]),
                       np.hstack([v(1, 0), zero]),
                       np.hstack([zero, w(0, 1)]),
                       np.hstack([v(0, 1), w(1, 0)])])
    applied = np.zeros((4, weight.size))
    applied[0] = np.kron(np.ones_like(yq), zq * h / 2)
    C = np.array([[C11, C12, C12, 0], [C12, C11, C12, 0],
                  [C12, C12, C11, 0], [0, 0, 0, C44]])
    L = np.linalg.cholesky(C)
    root = np.sqrt(weight)
    A = np.einsum('ba,bpn->apn', L, strain) * root[None, :, None]
    b = -np.einsum('ba,bp->ap', L, applied) * root
    A, b = A.reshape(-1, A.shape[2]), b.ravel()
    norm = np.linalg.norm(A, axis=0)
    coef = np.linalg.lstsq(A / norm, b, rcond=None)[0] / norm
    cv, cw = np.split(coef, 2)
    v_yz = weight @ (v(1, 1) @ cv)
    w_zz = weight @ (w(0, 2) @ cw)
    w_yy = weight @ (w(2, 0) @ cw)
    w_z = weight @ (w(0, 1) @ cw)
    pol = (mu11 * w_zz + mu12 * (1 + kappa * w_z + v_yz)
           + mu44 * (v_yz + w_yy))
    return pol, v_yz, kappa


def g(theta):
    return (2 / theta * (np.cosh(theta) - np.cos(theta))
            / (np.sinh(theta) + np.sin(theta)))


thetas = [0.5, 2.0, 4.0, 8.0]
strips = [strip(t) for t in thetas]
for t, (pol, transverse, kappa) in zip(thetas, strips):
    # thin-plate formula: corrections of order h/W and curvature*h remain
    assert abs(pol / mu_plate - (1 - nu * g(t))) < 3e-3
    assert abs(transverse + nu * g(t)) < 3e-3

# ---------- printed numbers ----------
to_nC = e_charge / angstrom * 1e9
print(f"neighbour distance d = {d:.1f} angstrom, charge Z = {Z:.1f} e")
print(f"spring k1 (A-B) = {k1:.1f} eV/angstrom^2")
print(f"springs (110): A-A {k_diag[0]:.1f}, B-B {k_diag[1]:.1f} eV/angstrom^2")
print(f"springs (200): A-A {k_axis[0]:.1f}, B-B {k_axis[1]:.1f} eV/angstrom^2")
print(f"pair volume = {omega:.1f} angstrom^3")
print(f"C11 = {C11:.4f}, C12 = {C12:.4f}, C44 = {C44:.4f} eV/angstrom^3")
print(f"C12/C11 = {C12 / C11:.4f}, nu = {nu:.4f} (no unit)")
for m, tab, p in zip(mass_sets, tables, plates):
    print(f"masses A:B = {m[0]:.0f}:{m[1]:.0f}, coefficients in e/angstrom:")
    print(f"  mu11 = {tab[0, 1]:.4f}, mu12 = {tab[1, 1]:.4f}, "
          f"mu44 = {tab[2, 1]:.4f}, mu_plate = {p:.4f}")
print(f"mu_plate = {mu_plate:.5f} e/angstrom = {mu_plate * to_nC:.4f} nC/m")
print(f"mu_beam  = {mu_beam:.5f} e/angstrom = {mu_beam * to_nC:.4f} nC/m")
print(f"mu_beam/mu_plate = {mu_beam / mu_plate:.4f} (no unit)")
print(f"bent atomistic slab, {sizes[-1]} layers, central layer:")
print(f"  plate {slab_plate:.5f}, beam {slab_beam:.5f} e/angstrom")
print(f"  normal strain gradient / curvature = {relax:.4f} (no unit)")
print(f"  nu from bending energies = {slab_nu:.4f} (no unit)")
print(f"plate modulus: slab {slab_modulus:.4f}, "
      f"formula {plate_modulus:.4f} eV/angstrom^3")
print(f"whole-slab plate coefficient, thick limit = {mu_total:.5f} e/angstrom")
print(f"surface part of it = {mu_total - mu_plate:.5f} e/angstrom")
h_ex, W_ex = 100.0, 1.0e4
print(f"strip: h = {h_ex:.0f} angstrom, W = {W_ex:.0f} angstrom")
print("theta, radius (angstrom), kappa W^2/h, coefficient/mu_plate: "
      "section, formula")
for t, (pol, transverse, kappa) in zip(thetas, strips):
    print(f"  {t:.1f}  {h_ex / kappa:.3e}  {kappa * (W_ex / h_ex)**2:.3f}  "
          f"{pol / mu_plate:.4f}  {1 - nu * g(t):.4f}")
print("tests ok")
```

Printed output:

```
neighbour distance d = 2.0 angstrom, charge Z = 2.0 e
spring k1 (A-B) = 2.0 eV/angstrom^2
springs (110): A-A 1.5, B-B 0.5 eV/angstrom^2
springs (200): A-A 0.0, B-B 0.5 eV/angstrom^2
pair volume = 16.0 angstrom^3
C11 = 2.5000, C12 = 0.5000, C44 = 0.5000 eV/angstrom^3
C12/C11 = 0.2000, nu = 0.1667 (no unit)
masses A:B = 1:4, coefficients in e/angstrom:
  mu11 = 0.3750, mu12 = 0.1375, mu44 = 0.1375, mu_plate = 0.0625
masses A:B = 3:2, coefficients in e/angstrom:
  mu11 = -0.1250, mu12 = 0.0375, mu44 = 0.0375, mu_plate = 0.0625
mu_plate = 0.06250 e/angstrom = 0.1001 nC/m
mu_beam  = 0.05208 e/angstrom = 0.0834 nC/m
mu_beam/mu_plate = 0.8333 (no unit)
bent atomistic slab, 51 layers, central layer:
  plate 0.06250, beam 0.05208 e/angstrom
  normal strain gradient / curvature = -0.2000 (no unit)
  nu from bending energies = 0.1667 (no unit)
plate modulus: slab 2.4000, formula 2.4000 eV/angstrom^3
whole-slab plate coefficient, thick limit = -0.04635 e/angstrom
surface part of it = -0.10885 e/angstrom
strip: h = 100 angstrom, W = 10000 angstrom
theta, radius (angstrom), kappa W^2/h, coefficient/mu_plate: section, formula
  0.5  6.831e+06  0.146  0.8334  0.8334
  2.0  4.270e+05  2.342  0.8465  0.8465
  4.0  1.067e+05  9.369  0.9122  0.9122
  8.0  2.668e+04  37.475  0.9583  0.9584
tests ok
```
